# Mobility of a two-dimensional electron gas limited by a distant charged plane: verification in Python

```python
"""
Result under test: a distant plane of random charges limits the mobility of a
degenerate two-dimensional electron gas to
    mu = 16 sqrt(pi g) (e/hbar) n^(3/2) d^3 / n_i
when k_F d >> 1 and q_TF d >> 1, for a layer much thinner than d.
n: electron sheet density; n_i: sheet density of fixed single charges;
d: separation; g: spin times valley degeneracy; k_F: Fermi wavenumber;
q_TF: screening wavenumber; m: effective mass;
eps: permittivity, taken to be the same everywhere;
b: inverse length of the density profile b^3 z^2 exp(-b z)/2.
All calculations use SI units unless a variable name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import j0, gammainc

e, hbar, kB = const.e, const.hbar, const.k
eps0, me, pi = const.epsilon_0, const.m_e, np.pi
nm, per_cm2, meV = 1e-9, 1e4, 1e-3 * const.e


def fermi_k(n, g=2):
    return np.sqrt(4 * pi * n / g)


def dos(m, g=2):
    return g * m / (2 * pi * hbar**2)


def screening_q(m, eps, g=2):
    return e**2 * dos(m, g) / (2 * eps)


def profile_factor(q, b):
    return (b / (b + q))**3


def pair_factor(q, b):
    u = q / b
    return (8 + 9 * u + 3 * u**2) / (8 * (1 + u)**3)


def scaled_potential(q, n, d, m, eps, g=2, b=None, exchange=False):
    """Screened potential energy multiplied by the density of states."""
    qs, k = screening_q(m, eps, g), fermi_k(n, g)
    source, response = 1.0, 1.0
    if b is not None:
        source, response = profile_factor(q, b), pair_factor(q, b)
    if exchange:
        response = response * (1 - q / (g * np.sqrt(q**2 + k**2)))
    return qs * source * np.exp(-q * d) / (q + qs * response)


def transport_rate(n, ni, d, m, eps, g=2, b=None, exchange=False):
    k = fermi_k(n, g)

    def integrand(theta):
        s = np.sin(theta / 2)
        w = scaled_potential(2 * k * s, n, d, m, eps, g, b, exchange)
        return 2 * s**2 * w**2

    scale = max(k * d, 1e-3)
    edges = [0.0] + [c / scale for c in (1, 4, 10, 20) if c / scale < pi]
    if 20 / scale >= pi:
        edges.append(pi)
    total = sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-10, limit=300)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    return ni * m / (pi * hbar**3 * dos(m, g)**2) * total


def mobility(n, ni, d, m, eps, **options):
    return e / (m * transport_rate(n, ni, d, m, eps, **options))


def leading_mobility(n, ni, d, g=2):
    return 16 * np.sqrt(pi * g) * e / hbar * n**1.5 * d**3 / ni


# Example: rough parameters of a (Mg,Zn)O/ZnO electron gas
mass_ratio, eps_r = 0.3, 8.5
m, eps = mass_ratio * me, eps_r * eps0
n, ni, d = 1e12 * per_cm2, 5e11 * per_cm2, 15 * nm
temperature = 2.0
k, qs = fermi_k(n), screening_q(m, eps)
x, y = qs * d, k * d
fermi_energy = (hbar * k)**2 / (2 * m)

# Fourier pair of the bare potential, in units of d
for r in (0.5, 2.0):
    value = quad(lambda q: np.exp(-q) * j0(q * r), 0, 50, limit=300)[0]
    assert abs(value - 1 / np.sqrt(1 + r**2)) < 1e-8

# Static response from a principal-value integral, in units of k_F


def response_ratio(q):
    f = lambda p: np.sqrt(max(0.0, 1 - p * p))
    if q < 2:
        val = quad(f, -1, 1, weight='cauchy', wvar=-q / 2, limit=500)[0]
    else:
        val = quad(lambda p: f(p) / (p + q / 2), -1, 1, limit=500)[0]
    return 2 * val / (pi * q)


for q in (0.4, 1.0, 1.6):
    assert abs(response_ratio(q) - 1) < 1e-4
assert response_ratio(3.0) < 0.5  # constancy does end beyond 2 k_F

# Poisson equation with a polarizable sheet, by finite differences (unit d)
h, half = 0.005, 3000
size = 2 * half + 1
band = np.zeros((3, size))
band[0, 1:] = band[2, :-1] = -1 / h**2
band[1] = 2 / h**2 + 1
band[1, half] += 2 * x / h
source = np.zeros(size)
source[half - round(1 / h)] = 1 / h
sheet_value = solve_banded((1, 1), band, source)[half]
assert abs(sheet_value / (np.exp(-1) / (2 * (1 + x))) - 1) < 1e-4

# Golden rule as a sum over a lattice of final states
full_rate = transport_rate(n, ni, d, m, eps)
step, width = 1 / 300, 0.02
axis = np.arange(-1.1, 1.1, step) + 0.37 * step
kx, ky = np.meshgrid(axis, axis)
kk = np.hypot(kx, ky)
delta = np.exp(-0.5 * ((kk**2 - 1) / width)**2) / (width * np.sqrt(2 * pi))
w_lat = scaled_potential(k * np.hypot(kx - 1, ky), n, d, m, eps)
lattice_rate = (2 * pi / hbar * ni * (k * step / (2 * pi))**2
                * np.sum(w_lat**2 * (1 - kx / kk) * delta)
                / (fermi_energy * dos(m)**2))
assert abs(lattice_rate / full_rate - 1) < 5e-3  # finite delta width

# Linear Boltzmann equation solved as a matrix on the Fermi circle
N = 800
angle = 2 * pi * np.arange(N) / N
q_mat = 2 * k * np.abs(np.sin((angle[:, None] - angle[None, :]) / 2))
W = (ni * m / (2 * pi * hbar**3 * dos(m)**2) * (2 * pi / N)
     * scaled_potential(q_mat, n, d, m, eps)**2)
unit_rate = W.sum(axis=1).mean()
A = (np.diag(W.sum(axis=1)) - W) / unit_rate + np.ones((N, N)) / N
response = np.linalg.solve(A, np.cos(angle)) / unit_rate
assert abs(response[0] * full_rate - 1) < 1e-4
assert np.max(np.abs(response - response[0] * np.cos(angle))) < 1e-6 * response[0]

# Leading law for several masses, permittivities and degeneracies
far = 2000 * nm
for mr, er, g in ((0.3, 8.5, 2), (0.6, 8.5, 2), (0.3, 15.0, 2), (0.3, 8.5, 4)):
    ratio = (mobility(n, ni, far, mr * me, er * eps0, g=g)
             / leading_mobility(n, ni, far, g))
    assert abs(ratio - 1) < 5e-3

# First corrections at a moderate distance
dm = 100 * nm
ratio = mobility(n, ni, dm, m, eps) / leading_mobility(n, ni, dm)
assert abs(ratio - (1 + 3 / (qs * dm) - 3 / (8 * (k * dm)**2))) < 1e-4


def powers(n, d, eps):
    s = 0.01
    up, down = np.exp(s), np.exp(-s)
    pn = np.log(mobility(n * up, ni, d, m, eps)
                / mobility(n * down, ni, d, m, eps)) / (2 * s)
    pd = np.log(mobility(n, ni, d * up, m, eps)
                / mobility(n, ni, d * down, m, eps)) / (2 * s)
    return pn, pd


strong = powers(n, far, eps)
weak_eps = 1e9 * eps0  # artificial value that switches screening off
weak = powers(n, far, weak_eps)
assert np.allclose(strong, (1.5, 3), atol=5e-3)
assert np.allclose(weak, (1.5, 1), atol=5e-3)
weak_formula = leading_mobility(n, ni, far) / (2 * (screening_q(m, weak_eps) * far)**2)
assert abs(mobility(n, ni, far, m, weak_eps) / weak_formula - 1) < 5e-3
s = 0.01
tied_power = np.log(mobility(n * np.exp(s), ni * np.exp(s), far, m, eps)
                    / mobility(n * np.exp(-s), ni * np.exp(-s), far, m, eps)) / (2 * s)
assert abs(tied_power - 0.5) < 5e-3
local = powers(n, d, eps)

# Thickness: variational profile and its form factors
b = (33 * m * e**2 * n / (8 * hbar**2 * eps))**(1 / 3)


def energy_per_electron(b_nm):
    bb = b_nm / nm
    slope2 = quad(lambda t: 0.5 * (1 - t / 2)**2 * np.exp(-t), 0, 60)[0]
    field2 = quad(lambda t: (1 - gammainc(3, t))**2, 0, 60)[0]
    return (hbar**2 * bb**2 / (2 * m) * slope2
            + e**2 * n / (2 * eps * bb) * field2) / meV


best = minimize_scalar(energy_per_electron, bounds=(0.1, 5), method='bounded',
                       options={'xatol': 1e-8})
assert abs(best.x / (b * nm) - 1) < 1e-4
rho = lambda t: 0.5 * t**2 * np.exp(-t)
for u in (0.2, 1.0):
    single = quad(lambda t: rho(t) * np.exp(-u * t), 0, 60)[0]
    double = 2 * quad(lambda t: rho(t) * quad(
        lambda p: rho(p) * np.exp(-u * (t - p)), 0, t)[0], 0, 50)[0]
    assert abs(single - profile_factor(u, 1.0)) < 1e-7
    assert abs(double - pair_factor(u, 1.0)) < 1e-6

# Distance shifts, extracted from the full integral far away
shift_screen, shift_thick, shift_exchange = 1 / qs, 9 / (8 * b), -1 / (2 * k)
for bb, ex, expected in ((None, False, shift_screen),
                         (b, False, shift_screen + shift_thick),
                         (None, True, shift_screen + shift_exchange),
                         (b, True, shift_screen + shift_thick + shift_exchange)):
    mu_far = mobility(n, ni, far, m, eps, b=bb, exchange=ex)
    found = far * ((mu_far / leading_mobility(n, ni, far))**(1 / 3) - 1)
    assert abs(found - expected) < 0.03 * nm

# Subbands in the electrostatic potential of the variational profile
dz = 0.05 * nm
z = dz * np.arange(1, 2000)
t = b * z
# integral of the uncovered charge fraction from 0 to z
uncovered = (3 - np.exp(-t) * (3 + 2 * t + t**2 / 2)) / b
check = quad(lambda p: 1 - gammainc(3, p), 0, t[100])[0] / b
assert abs(uncovered[100] / check - 1) < 1e-7
potential = e**2 * n / eps * uncovered / meV
kin = hbar**2 / (2 * m * dz**2) / meV
levels = eigh_tridiagonal(2 * kin + potential, -kin * np.ones(len(z) - 1),
                          select='i', select_range=(0, 1), eigvals_only=True)
flat_level = 3 * e**2 * n / (eps * b) / meV
binding = flat_level - levels[0]
assert levels[1] > flat_level and binding > fermi_energy / meV

# Potential fluctuations


def rms_over_fermi(dist):
    f = lambda u: u * scaled_potential(u / dist, n, dist, m, eps)**2
    return np.sqrt(ni / (2 * pi * dist**2) * quad(f, 0, 40)[0]) / n


assert abs(rms_over_fermi(far) / (np.sqrt(ni / (8 * pi)) / (n * far)) - 1) < 2e-3
fluctuation = rms_over_fermi(d)
born = fluctuation * y / 2
assert fluctuation < 0.3 and born < 0.5

# Thermal average for a scattering time proportional to energy^(3/2)
t_red = kB * temperature / fermi_energy
chem = 1 + t_red * np.log1p(-np.exp(-1 / t_red))


def thermal_moment(power):
    lo = max(-35.0, -chem / t_red)
    return quad(lambda p: (chem + t_red * p)**power / (4 * np.cosh(p / 2)**2),
                lo, 35, points=[0], limit=200)[0]


thermal = thermal_moment(2.5) / thermal_moment(1.0)
assert abs(thermal - 1 - 5 * pi**2 / 8 * t_red**2) < 1e-4

# Field of the plane and tunnelling through the tilted barrier
field = e * ni / eps
drop = field * d  # volts; all field lines taken to cross the barrier
barrier = 0.3     # eV above the Fermi level, rough
assert drop < barrier
kappa = lambda v: np.sqrt(2 * m * e * v) / hbar
wkb = 2 * d * quad(lambda p: kappa(barrier - drop * p), 0, 1)[0]
wkb_formula = (4 * d / 3 * kappa(1.0)
               * (barrier**1.5 - (barrier - drop)**1.5) / drop)
assert abs(wkb / wkb_formula - 1) < 1e-8

# Charge inside a thin channel that scatters as strongly as the whole plane,
# in the Born approximation. A charge this close is not a weak scatterer: with
# the same linearly screened potential, partial waves give about 0.9e9 cm^-2
# for attractive charges and 3e9 cm^-2 for repulsive ones.
equivalent = ni * full_rate / transport_rate(n, ni, 0.0, m, eps)

# Polar optical phonon absorption by a slow electron in a thin sheet at 300 K
phonon_meV, eps_high, T_room = 72.0, 3.7, 300.0
omega = phonon_meV * meV / hbar
occupation = 1 / np.expm1(hbar * omega / (kB * T_room))
polar = 1 / eps_high - 1 / eps_r
q0 = np.sqrt(2 * m * omega / hbar)
phonon_rate = occupation * e**2 * omega * polar * m / (4 * eps0 * hbar**2 * q0)
qz_integral = quad(lambda p: 1 / (1 + p * p), -np.inf, np.inf)[0] / (2 * pi)
sig = 0.005
shell = quad(lambda u: u**-0.5 * np.exp(-0.5 * ((u - 1) / sig)**2)
             / (sig * np.sqrt(2 * pi)), 0.95, 1.05, points=[1.0])[0]
summed = (2 * pi / hbar * occupation * m / (2 * pi * hbar**2)
          * e**2 * hbar * omega * polar / (2 * eps0 * q0) * qz_integral * shell)
assert abs(summed / phonon_rate - 1) < 1e-3
mu_phonon = e / (m * phonon_rate)

mu0 = leading_mobility(n, ni, d)
mu_full = mobility(n, ni, d, m, eps)
mu_thick = mobility(n, ni, d, m, eps, b=b)
mu_exchange = mobility(n, ni, d, m, eps, exchange=True)
mu_both = mobility(n, ni, d, m, eps, b=b, exchange=True)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("effective mass", mass_ratio, "m_e")
show("relative permittivity", eps_r)
show("electron density n", n / per_cm2, "cm^-2")
show("plane charge density n_i", ni / per_cm2, "cm^-2")
show("separation d", d / nm, "nm")
show("temperature", temperature, "K")
show("Fermi wavenumber k_F", k * nm, "nm^-1")
show("screening wavenumber q_TF", qs * nm, "nm^-1")
show("k_F d", y)
show("q_TF d", x)
show("Fermi energy", fermi_energy / meV, "meV")
show("leading mobility", mu0 * 1e4, "cm2/Vs")
show("leading scattering time", mu0 * m / e * 1e12, "ps")
show("full-integral mobility", mu_full * 1e4, "cm2/Vs")
show("full / leading", mu_full / mu0)
show("first-correction estimate of ratio", 1 + 3 / x - 3 / (8 * y**2))
show("local power of n, thin-sheet example", local[0])
show("local power of d, thin-sheet example", local[1])
print(f"powers of n, d at 2000 nm: {strong[0]:.3f}, {strong[1]:.3f}")
print(f"same, screening off: {weak[0]:.3f}, {weak[1]:.3f}")
show("power of n at 2000 nm if n_i follows n", tied_power, digits=3)
for dist in (5, 10, 30, 100):
    a, c = leading_mobility(n, ni, dist * nm), mobility(n, ni, dist * nm, m, eps)
    print(f"d = {dist} nm: leading {a*1e4:.3e}, full {c*1e4:.3e} cm2/Vs, "
          f"ratio {c/a:.3f}")
show("profile parameter b", b * nm, "nm^-1")
show("mean electron depth 3/b", 3 / b / nm, "nm")
show("distance shift, finite screening", shift_screen / nm, "nm", 3)
show("distance shift, thickness of fixed profile", shift_thick / nm, "nm", 3)
show("distance shift, Hubbard exchange", shift_exchange / nm, "nm", 3)
show("mobility with thickness of fixed profile", mu_thick * 1e4, "cm2/Vs")
show("mobility with Hubbard exchange", mu_exchange * 1e4, "cm2/Vs")
show("mobility with both", mu_both * 1e4, "cm2/Vs")
show("lowest subband below flat level, trial potential", binding, "meV", 3)
show("rms potential / Fermi energy", fluctuation, digits=3)
show("Born parameter", born, digits=3)
show("thermal mobility factor at 2 K", thermal, digits=5)
show("field of charged plane", field / 1e8, "MV/cm", 3)
show("voltage drop over d", drop, "V", 3)
show("barrier height, rough", barrier, "eV")
show("tunnelling exponent", wkb, digits=3)
show("tunnelling factor", np.exp(-wkb), digits=2)
show("equivalent charge in channel, Born estimate", equivalent / per_cm2, "cm^-2", 3)
show("optical phonon energy, rough", phonon_meV, "meV")
show("high-frequency permittivity, rough", eps_high)
show("phonon occupation at 300 K", occupation, digits=3)
show("thin-sheet phonon-limited mobility at 300 K", mu_phonon * 1e4, "cm2/Vs", 3)
print("checks complete")
```

Output:

```
effective mass: 0.3 m_e
relative permittivity: 8.5
electron density n: 1e+12 cm^-2
plane charge density n_i: 5e+11 cm^-2
separation d: 15 nm
temperature: 2 K
Fermi wavenumber k_F: 0.2507 nm^-1
screening wavenumber q_TF: 1.334 nm^-1
k_F d: 3.76
q_TF d: 20.01
Fermi energy: 7.98 meV
leading mobility: 4.113e+05 cm2/Vs
leading scattering time: 70.15 ps
full-integral mobility: 4.606e+05 cm2/Vs
full / leading: 1.12
first-correction estimate of ratio: 1.123
local power of n, thin-sheet example: 1.53
local power of d, thin-sheet example: 2.927
powers of n, d at 2000 nm: 1.500, 2.999
same, screening off: 1.500, 1.001
power of n at 2000 nm if n_i follows n: 0.5
d = 5 nm: leading 1.523e+04, full 1.823e+04 cm2/Vs, ratio 1.197
d = 10 nm: leading 1.219e+05, full 1.397e+05 cm2/Vs, ratio 1.146
d = 30 nm: leading 3.290e+06, full 3.514e+06 cm2/Vs, ratio 1.068
d = 100 nm: leading 1.219e+08, full 1.245e+08 cm2/Vs, ratio 1.022
profile parameter b: 0.7019 nm^-1
mean electron depth 3/b: 4.274 nm
distance shift, finite screening: 0.75 nm
distance shift, thickness of fixed profile: 1.6 nm
distance shift, Hubbard exchange: -1.99 nm
mobility with thickness of fixed profile: 6.373e+05 cm2/Vs
mobility with Hubbard exchange: 3.207e+05 cm2/Vs
mobility with both: 4.643e+05 cm2/Vs
lowest subband below flat level, trial potential: 13.6 meV
rms potential / Fermi energy: 0.0897
Born parameter: 0.169
thermal mobility factor at 2 K: 1.0029
field of charged plane: 0.106 MV/cm
voltage drop over d: 0.16 V
barrier height, rough: 0.3 eV
tunnelling exponent: 39.3
tunnelling factor: 8.7e-18
equivalent charge in channel, Born estimate: 5.77e+08 cm^-2
optical phonon energy, rough: 72 meV
high-frequency permittivity, rough: 3.7
phonon occupation at 300 K: 0.0658
thin-sheet phonon-limited mobility at 300 K: 226 cm2/Vs
checks complete
```
